Coagulation lifetime of trace colloids: working notes

Conventions and premises. I write a for the radius of a sphere, n for a number concentration, N for the total number concentration of separate particles, η for the viscosity and T for the absolute temperature. A cluster counts as one particle, however many original spheres it holds. The water is still and the suspension is dilute and well mixed. Spheres feel no force on each other before contact, move through the liquid independently, and stick for good at first contact. Coagulation is the single process that changes N: I leave out walls, filters, settling and fresh particles.

Problem 1. How often do two kinds of sphere meet?

Spheres of kinds 1 and 2 have radii a₁, a₂ and diffusion coefficients D₁, D₂. I want the kernel K₁₂, defined so that K₁₂n₁n₂ is the number of 1–2 encounters per volume and time.

Solution. I sit on one sphere of kind 1 and watch the centres of kind 2. The two Brownian displacements are independent, so their variances add, and the relative motion is diffusion with coefficient Dᵣ = D₁ + D₂. Contact happens at the centre distance R = a₁ + a₂. Sticking removes the partner there, so the concentration c(r,t) obeys

∂c/∂t = Dᵣ (1/r²) ∂/∂r (r² ∂c/∂r), with c(R,t) = 0, c → n₂ far away, and c = n₂ for r > R at t = 0.

The product rc obeys the one-dimensional diffusion equation, which leads me to

c = n₂ [1 − (R/r) erfc((r − R)/√(4Dᵣt))].

The inward flow through the contact sphere is 4πR²Dᵣ ∂c/∂r at r = R:

J = 4πDᵣR n₂ [1 + R/√(πDᵣt)].

The second term in the bracket decays with time. The steady kernel is therefore

K₁₂ = 4π(D₁ + D₂)(a₁ + a₂).

I keep the transient for a later check. Averaged from time 0 to time t, it raises the kernel by the fraction 2R/√(πDᵣt).

Problem 2. Where does the particle size go?

I now insert the Stokes–Einstein relation D = k_BT/(6πηa), which assumes a sphere with a no-slip surface in a continuous liquid.

Solution. The sum of the diffusion coefficients is (k_BT/6πη)(1/a₁ + 1/a₂), so

K₁₂ = (2k_BT/3η) (a₁ + a₂)²/(a₁a₂).

For equal spheres the last factor is 4, and

K = 8k_BT/(3η).

The radius has cancelled: doubling it halves the diffusion coefficient and doubles the contact distance. For unequal spheres I rewrite the factor as

(a₁ + a₂)²/(a₁a₂) = 4 + (a₁ − a₂)²/(a₁a₂).

Hence K₁₂ ≥ K, with equality for a₁ = a₂. What cancels is the common size of equal spheres; a size ratio would still matter. I need this in Problem 4.

Problem 3. When has the total number halved?

All spheres start equal, with concentration N₀. As a first model I give every pair of clusters the equal-sphere kernel K. I want N(t), its half-time, and the number of spheres that are still single.

Solution. Let nₖ be the concentration of clusters made of k original spheres. A cluster of size k forms from sizes i and j with i + j = k, and disappears when it meets anything:

dnₖ/dt = (K/2) Σ nᵢnⱼ − K nₖN, the sum running over i + j = k.

The factor 1/2 is there because the sum over i and j counts each pair twice. Summing over all k gives

dN/dt = (K/2)N² − KN² = −(K/2)N².

This agrees with direct counting: there are KN²/2 encounters per volume and time, and each turns two particles into one. Separating the variables,

1/N − 1/N₀ = Kt/2, so N = N₀/(1 + t/τ), with τ = 2/(KN₀).

At t = τ the total number is N₀/2. With K from Problem 2,

τ = 3η/(4k_BTN₀).

The single spheres obey dn₁/dt = −Kn₁N, with the solution n₁ = N₀/(1 + t/τ)². At t = τ a quarter of the original spheres are still single, and their own half-time is the shorter (√2 − 1)τ. So I must say which population I mean: τ belongs to the total number of separate particles.

Problem 4. What do unequal clusters do to the half-time?

The first encounters already produce clusters larger than the remaining single spheres, and by Problem 2 unequal pairs meet faster. I now treat each cluster as a compact sphere of conserved volume, so that aₖ = a k^(1/3), and look for bounds on the true half-time t½ of this model.

Solution. With the size-dependent kernel, the loss rate is half the double sum of Kᵢⱼnᵢnⱼ. Since Kᵢⱼ = (K/4)(2 + aᵢ/aⱼ + aⱼ/aᵢ), the sum factorises:

−dN/dt = (K/4)(N² + PQ), with P = Σ aₖnₖ and Q = Σ nₖ/aₖ.

Lower bound on the rate: the Cauchy–Schwarz inequality gives PQ ≥ N². The loss is at least KN²/2, so t½ ≤ τ.

Upper bound on the rate: no cluster is smaller than an original sphere, so Q ≤ N/a. Conservation of volume means Σ k nₖ = N₀, so the mean cluster size is N₀/N. The cube root is concave, and Jensen's inequality gives P ≤ aN(N₀/N)^(1/3). Until the half-time N₀/N is at most 2, hence PQ ≤ 2^(1/3)N² and

−dN/dt ≤ f KN²/2, with f = (1 + 2^(1/3))/2 = 1.13.

Integrating down to N₀/2 as in Problem 3, I obtain

τ/f ≤ t½ ≤ τ.

The simple formula is thus an upper bound for compact clusters, and the true half-time of that model is at least 88.5 % of it. Both bounds are independent of the starting radius.

Problem 5. How long do 20 nm silica particles last at 1000 per mL?

I read 20 nm as the diameter and set T = 298 K. For the water I use an assumed viscosity of 0.001 Pa s, so the times below are those of a model liquid. I want the half-time, the loss during 30 days of storage, and a check on the steady kernel.

Solution. I first go through the diffusion coefficient, to see the size cancel in numbers. With a = 10 nm,

D = k_BT/(6πηa) = 2.18 × 10⁻¹¹ m²/s,
K = 16πDa = 1.10 × 10⁻¹¹ cm³/s.

The same K follows from 8k_BT/(3η), where no radius appears. Since 1 mL is 1 cm³, the half-time is

τ = 3η/(4k_BTN₀) = 1.82 × 10⁸ s = 5.78 years,

with a year of 365.25 days. For compact clusters, Problem 4 places the half-time between 5.11 and 5.78 years.

Check on the transient: equal spheres have R = 2a and Dᵣ = 2D. Averaged from 0 to τ, the early extra flow raises their kernel by the fraction 2R/√(2πDτ) = 2.5 × 10⁻⁷. I can use the steady kernel here.

Storage: the lost fraction of the total number is 1 − N/N₀. With the equal-sphere kernel it is t/(τ + t), and the faster rate of Problem 4 replaces t by ft. After 30 days the loss lies between 1.40 % and 1.58 %.

No repulsion entered anywhere. Every encounter was allowed to stick, and the particles still persist through the storage time, because they seldom meet. The formula also shows what would change this: τ varies as 1/N₀. For a half-time of one hour in the same model liquid, the concentration would have to be 5.06 × 10⁷ per mL.

My conclusion for the trace suspension: within the stated premises, its long coagulation lifetime follows from dilution, and electrostatic stabilisation is not needed to explain it. The word silica supplied no parameter; any equal spheres that meet the same premises have the same τ at the same N₀, T and η.